# Magnetic linear dichroism of itinerant ferromagnets from 2p exchange splitting: test program

```python
"""X-ray magnetic linear dichroism (XMLD) of an itinerant cubic ferromagnet.

Result under test, at each 2p edge and to first order in the 2p exchange D:
  L = (D/30)(eta C' - 2C/delta) + (2D/45)(s - 2/5)(X' - 2 eta X/delta)
L: intensity for polarization along the majority-spin axis n minus the mean
   of the two perpendicular ones;  C: circular dichroism at D = 0
   (m-raising minus m-lowering);  prime: derivative in photon energy
eta: +1 at L3, -1 at L2;  delta: 2p spin-orbit splitting = 1.5 zeta
s = (3 sum n_a^4 - 1)/2;  X: majority-minus-minority empty density per
   orbital, e_g minus t2g, taken at photon energy + core level
Core Hamiltonian: zeta l.s - D s_n.  Squared radial integral = 1.
Energies in eV; photon energy counted from Fermi level minus 2p centroid.
The reference side diagonalizes the core and sums all dipole transitions.
"""
import numpy as np

ZETA, EXCH, GAMMA, HEIGHT = 8.0, 0.2, 0.5, 0.5
EDGES = {"L3": (slice(2, 6), 1), "L2": (slice(0, 2), -1)}


def dipole_elements():
    """Angular integrals <d| r_a |p_i> by quadrature on the sphere."""
    u, wu = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(16) / 16
    z, ph = np.meshgrid(u, phi, indexing="ij")
    weight = np.repeat(wu[:, None], 16, axis=1) * 2 * np.pi / 16
    rho = np.sqrt(1 - z**2)
    x, y = rho * np.cos(ph), rho * np.sin(ph)
    r = np.array([x, y, z])
    d = np.array([x*y, y*z, z*x, 3*z**2 - 1, x**2 - y**2])
    d /= np.sqrt(np.einsum("dij,dij,ij->d", d, d, weight))[:, None, None]
    p = r / np.sqrt(np.einsum("aij,aij,ij->a", r, r, weight))[:, None, None]
    return np.einsum("dxy,axy,ixy,xy->dai", d, r, p, weight)


DIP = dipole_elements()          # d order: xy, yz, zx, z2, x2-y2
LEVI = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[a, b, c], LEVI[a, c, b] = 1, -1
ORB = -1j * LEVI
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]])


def unit(v):
    return np.array(v, float) / np.linalg.norm(v)


def frame(n):
    """Two unit vectors e1, e2 with e1 x e2 = n."""
    trial = np.eye(3)[np.argmin(np.abs(n))]
    e1 = unit(np.cross(trial, n))
    return e1, np.cross(n, e1)


def density(energy, width):
    """Empty rectangular band from 0 to width, Lorentzian broadened."""
    return HEIGHT / np.pi * (np.arctan(energy / GAMMA)
                             - np.arctan((energy - width) / GAMMA))


def core_states(n, exch, zeta):
    h = zeta * sum(np.kron(ORB[k], SPIN[k]) for k in range(3))
    h = h - exch * np.kron(np.eye(3), np.einsum("a,aij->ij", n, SPIN))
    return np.linalg.eigh(h)


def intensity(w, pol, n, exch, widths, edge, zeta=ZETA):
    """Sum over core states, final spins and d orbitals.
    widths[0]: minority bands, widths[1]: majority bands."""
    levels, vec = core_states(n, exch, zeta)
    spinors = np.linalg.eigh(np.einsum("a,aij->ij", n, SPIN))[1]
    total = np.zeros_like(w)
    for k in range(6)[EDGES[edge][0]]:
        part = vec[:, k].reshape(3, 2) @ spinors.conj()
        amp = np.einsum("dai,a,is->sd", DIP, pol, part)
        for spin in range(2):
            for orb in range(5):
                total += abs(amp[spin, orb])**2 * density(
                    w + levels[k], widths[spin][orb])
    return total


def linear(w, n, exch, widths, edge, zeta=ZETA):
    e1, e2 = frame(n)
    i0, i1, i2 = [intensity(w, e, n, exch, widths, edge, zeta)
                  for e in (n, e1, e2)]
    return i0 - (i1 + i2) / 2


def circular(w, n, exch, widths, edge):
    e1, e2 = frame(n)
    plus, minus = -(e1 + 1j*e2) / np.sqrt(2), (e1 - 1j*e2) / np.sqrt(2)
    return (intensity(w, plus, n, exch, widths, edge)
            - intensity(w, minus, n, exch, widths, edge))


def slope(f, w, h=1e-3):
    return (f(w + h) - f(w - h)) / (2 * h)


def core_level(edge):
    return ZETA / 2 if edge == "L3" else -ZETA


def spin_density(w, widths, edge, orb):
    e = w + core_level(edge)
    return density(e, widths[1][orb]) - density(e, widths[0][orb])


def law_terms(w, n, exch, widths, edge):
    """Derivative, j-mixing and cubic-anisotropy terms of the law."""
    eta, delta = EDGES[edge][1], 1.5 * ZETA
    s = (3 * np.sum(n**4) - 1) / 2

    def circ(x):
        return circular(x, n, 0.0, widths, edge)

    def diff(x):
        return (spin_density(x, widths, edge, 3)
                - spin_density(x, widths, edge, 0))
    return (exch / 30 * eta * slope(circ, w),
            -exch / 15 * circ(w) / delta,
            2 * exch / 45 * (s - 0.4) * (slope(diff, w)
                                        - 2 * eta * diff(w) / delta))


def overlap(f, g):
    return np.dot(f, g) / np.sqrt(np.dot(f, f) * np.dot(g, g))


equal = [[1.5]*5, [0.2]*5]
split = [[1.0]*3 + [2.0]*2, [0.2]*5]
tetragonal = [[1.5]*3 + [2.0, 1.5], [0.2]*5]
directions = {"[001]": unit([0, 0, 1]), "[111]": unit([1, 1, 1]),
              "[110]": unit([1, 1, 0]), "[123]": unit([1, 2, 3])}
local = np.linspace(-3, 5, 401)          # energy above the edge onset
grid = {e: local - core_level(e) for e in EDGES}
axis = directions["[001]"]

# Angular factors from quadrature against their closed forms
factors = {}
for name, n in directions.items():
    e1, e2 = frame(n)
    strength = [np.einsum("dai,a,i->d", DIP, e, n)**2 for e in (n, e1, e2)]
    aniso = strength[0] - (strength[1] + strength[2]) / 2
    factors[name] = aniso[3:].sum(), aniso[:3].sum()
    s = (3 * np.sum(n**4) - 1) / 2
    assert np.allclose(factors[name], [0.4*(s - 1/3), (1 - 2*s)/5],
                       atol=1e-12)

# Vanishing without core exchange; circular law; first-order linear law
worst_zero = worst_law = 0.0
step = 0.002
for widths in (equal, split):
    for n in directions.values():
        for edge, (_, eta) in EDGES.items():
            w = grid[edge]
            circ = circular(w, n, 0.0, widths, edge)
            mean = (2 * spin_density(w, widths, edge, 3)
                    + 3 * spin_density(w, widths, edge, 0)) / 5
            assert np.allclose(circ, eta * 2 / 9 * mean, atol=1e-12)
            zero = np.max(np.abs(linear(w, n, 0.0, widths, edge)))
            worst_zero = max(worst_zero, zero / np.max(np.abs(circ)))
            odd = (linear(w, n, step, widths, edge)
                   - linear(w, n, -step, widths, edge)) / 2
            law = sum(law_terms(w, n, step, widths, edge))
            err = np.max(np.abs(odd - law)) / np.max(np.abs(odd))
            worst_law = max(worst_law, err)
assert worst_zero < 1e-11
assert worst_law < 2e-4          # third order in step and finite differences

# A noncubic density can give linear dichroism without core exchange
noncubic = np.max(np.abs(linear(grid["L3"], axis, 0.0, tetragonal, "L3")))
assert noncubic > 1e-3

# Without valence spin polarization the first-order term is absent
paired = [[1.5]*5, [1.5]*5]
odd_paired = (linear(grid["L3"], axis, 0.02, paired, "L3")
              - linear(grid["L3"], axis, -0.02, paired, "L3")) / 2
assert np.max(np.abs(odd_paired)) < 1e-12

# First-order edge integral, equal model: only the j-mixing term survives
theta = (np.arange(2000) + 0.5) * np.pi / 2000 - np.pi / 2
wide = 2 * np.tan(theta) - core_level("L3")
jac = 2 / np.cos(theta)**2 * np.pi / 2000
odd_wide = (linear(wide, axis, 0.05, equal, "L3")
            - linear(wide, axis, -0.05, equal, "L3")) / 2
area_l = np.sum(odd_wide * jac) * EXCH / 0.05
area_c = np.sum(circular(wide, axis, 0.0, equal, "L3") * jac)
area_law = -EXCH / (15 * 1.5 * ZETA) * area_c
assert abs(area_l / area_law - 1) < 0.01

# Second-order term at L3 for very large spin-orbit splitting
big, small = 8.0e4, 0.02
w_big = local - big / 2
even = (linear(w_big, axis, small, equal, "L3", big)
        + linear(w_big, axis, -small, equal, "L3", big)) / 2


def both_spins(e):
    return density(e, 1.5) + density(e, 0.2)


h = 0.01
curvature = (both_spins(local + h) - 2*both_spins(local)
             + both_spins(local - h)) / h**2
second = -small**2 / 270 * curvature
second_error = np.max(np.abs(even - second)) / np.max(np.abs(second))
assert second_error < 0.01

# Worked example
levels = core_states(axis, EXCH, ZETA)[0]
assert np.allclose(np.diff(levels[2:]), EXCH / 3, atol=EXCH**2 / ZETA)
print(f"2p spin-orbit parameter zeta: {ZETA:.1f} eV")
print(f"2p spin-orbit splitting delta: {1.5*ZETA:.1f} eV")
print(f"2p exchange splitting parameter: {EXCH:.2f} eV")
print(f"Lorentzian half width: {GAMMA:.2f} eV")
print(f"band height per orbital and spin: {HEIGHT:.2f} 1/eV")
print(f"equal model, minority width: {equal[0][0]:.1f} eV")
print(f"majority width, both models: {equal[1][0]:.1f} eV")
print(f"split model, minority t2g width: {split[0][0]:.1f} eV")
print(f"split model, minority e_g width: {split[0][3]:.1f} eV")
print("j=1/2 core levels (eV):", " ".join(f"{x:.4f}" for x in levels[:2]))
print("j=3/2 core levels (eV):", " ".join(f"{x:.4f}" for x in levels[2:]))
for name, (eg, t2g) in factors.items():
    print(f"angular factors {name}: e_g {eg:.4f}, t2g {t2g:.4f}")
print(f"largest L/C without core exchange: {worst_zero:.1e}")
print(f"largest relative error of first-order law: {worst_law:.1e}")
print(f"noncubic L at zero core exchange: {1e3*noncubic:.3f} 1e-3/eV")
print(f"L3 area of C: {area_c:.5f} (dimensionless)")
print(f"L3 area of first-order L, summed: {1e3*area_l:.5f} 1e-3")
print(f"L3 area of first-order L, law: {1e3*area_law:.5f} 1e-3")
print(f"relative error of second-order term: {second_error:.1e}")
print("Equal model at L3; energy above onset in eV, rest in 1e-3/eV")
print("energy  C  derivative  mixing  law  full L")
points = np.array([-0.5, 0.0, 0.5, 1.0, 1.5, 2.0])
wp = points - core_level("L3")
cp = circular(wp, axis, 0.0, equal, "L3")
dp, mp, ap = law_terms(wp, axis, EXCH, equal, "L3")
fp = linear(wp, axis, EXCH, equal, "L3")
for row in zip(points, 1e3*cp, 1e3*dp, 1e3*mp, 1e3*(dp+mp+ap), 1e3*fp):
    print(f"{row[0]:5.1f} {row[1]:9.3f} "
          + " ".join(f"{x:9.4f}" for x in row[2:]))
similar = {}
for edge, (_, eta) in EDGES.items():
    w = grid[edge]
    circ = circular(w, axis, 0.0, equal, edge)
    full = linear(w, axis, EXCH, equal, edge)
    der, mix, _ = law_terms(w, axis, EXCH, equal, edge)
    similar[edge] = overlap(full, eta * der)
    top, low = np.argmax(full), np.argmin(full)
    peak = np.argmax(np.abs(circ))
    print(f"{edge} C extremum: {1e3*circ[peak]:.3f} 1e-3/eV"
          f" at {local[peak]:.2f} eV")
    print(f"{edge} L maximum: {1e3*full[top]:.4f} 1e-3/eV"
          f" at {local[top]:.2f} eV")
    print(f"{edge} L minimum: {1e3*full[low]:.4f} 1e-3/eV"
          f" at {local[low]:.2f} eV")
    ratio = np.max(np.abs(full)) / np.max(np.abs(circ))
    print(f"{edge} peak ratio |L|/|C|: {100*ratio:.3f} percent")
    ratio = np.max(np.abs(mix)) / np.max(np.abs(der))
    print(f"{edge} peak ratio mixing/derivative: {ratio:.3f}")
    print(f"{edge} overlap of L with dC/dE: {similar[edge]:.3f}")
assert similar["L3"] > 0.9 and similar["L2"] < -0.9
for name in ("[001]", "[111]", "[110]"):
    n = directions[name]
    full = linear(grid["L3"], n, EXCH, split, "L3")
    der = law_terms(grid["L3"], n, EXCH, split, "L3")[0]
    value = overlap(full, der)
    print(f"split model {name}, L3: overlap {value:.3f},"
          f" peak |L| {1e3*np.max(np.abs(full)):.4f} 1e-3/eV")
print("all good")
```

Output:

```
2p spin-orbit parameter zeta: 8.0 eV
2p spin-orbit splitting delta: 12.0 eV
2p exchange splitting parameter: 0.20 eV
Lorentzian half width: 0.50 eV
band height per orbital and spin: 0.50 1/eV
equal model, minority width: 1.5 eV
majority width, both models: 0.2 eV
split model, minority t2g width: 1.0 eV
split model, minority e_g width: 2.0 eV
j=1/2 core levels (eV): -8.0341 -7.9674
j=3/2 core levels (eV): 3.9000 3.9674 4.0341 4.1000
angular factors [001]: e_g 0.2667, t2g -0.2000
angular factors [111]: e_g -0.1333, t2g 0.2000
angular factors [110]: e_g -0.0333, t2g 0.1000
angular factors [123]: e_g -0.0333, t2g 0.1000
largest L/C without core exchange: 3.9e-15
largest relative error of first-order law: 2.2e-06
noncubic L at zero core exchange: 19.672 1e-3/eV
L3 area of C: -0.14444 (dimensionless)
L3 area of first-order L, summed: 0.16049 1e-3
L3 area of first-order L, law: 0.16049 1e-3
relative error of second-order term: 3.7e-05
Equal model at L3; energy above onset in eV, rest in 1e-3/eV
energy  C  derivative  mixing  law  full L
 -0.5   -13.272   -0.1316    0.0147   -0.1168   -0.1715
  0.0   -30.718   -0.3594    0.0341   -0.3252   -0.2451
  0.5   -58.271   -0.2524    0.0647   -0.1877   -0.1394
  1.0   -63.577    0.1033    0.0706    0.1740    0.2201
  1.5   -42.569    0.4108    0.0473    0.4581    0.4319
  2.0   -18.195    0.2020    0.0202    0.2222    0.1727
L3 C extremum: -64.725 1e-3/eV at 0.86 eV
L3 L maximum: 0.4482 1e-3/eV at 1.40 eV
L3 L minimum: -0.2648 1e-3/eV at -0.16 eV
L3 peak ratio |L|/|C|: 0.692 percent
L3 peak ratio mixing/derivative: 0.175
L3 overlap of L with dC/dE: 0.941
L2 C extremum: 64.725 1e-3/eV at 0.86 eV
L2 L maximum: 0.3596 1e-3/eV at 1.54 eV
L2 L minimum: -0.4507 1e-3/eV at 0.20 eV
L2 peak ratio |L|/|C|: 0.696 percent
L2 peak ratio mixing/derivative: 0.175
L2 overlap of L with dC/dE: -0.985
split model [001], L3: overlap 0.609, peak |L| 1.7430 1e-3/eV
split model [111], L3: overlap -0.144, peak |L| 1.0214 1e-3/eV
split model [110], L3: overlap 0.366, peak |L| 0.5214 1e-3/eV
all good
```
